# Reading the nickel-to-silicon flux ratio from a marker in Ni2Si: a program that tests the result

```python
"""
Result under test: an inert marker starts at the Ni/Si interface and ends inside
a layer of Ni_a Si_b with a fraction f of the thickness on its metal side. Then
  (Ni atoms crossing the marker) / (Si atoms crossing it) = (a/b) (1-f)/f,
which is 18 for Ni2Si (a=2, b=1) and f=0.10.

Independent road: a layer is grown cell by cell by counter-diffusion of dilute
mobile Ni and Si. One cell is one formula unit per unit area. The marker is a
fixed lattice plane; its final position and the crossings are outcomes.
"""
import numpy as np


def flux_ratio(f, a=2, b=1):
    """Ni-to-Si crossing ratio inferred from the metal-side fraction f."""
    return (a / b) * (1 - f) / f


def metal_fraction(ratio, a=2, b=1):
    """Metal-side thickness fraction expected for a constant flux ratio."""
    return a / (a + b * ratio)


def grow_layer(a, b, ratio, late_ratio=None, final_cells=30.0):
    """Return (metal-side fraction, counted Ni/Si crossing ratio).

    Metal is on the left, silicon on the right. Row 0 holds mobile Ni per cell,
    row 1 mobile Si. The first and last columns are the two reservoirs.
    If late_ratio is given, the Si supply changes at half the final thickness.
    """
    hop = 0.4            # diffusivity, cells^2 per time step (stable below 0.5)
    ni_source = 0.02     # mobile Ni per cell at the metal; small, so quasi-steady
    si_source = ni_source / ratio
    conc = np.array([[ni_source, 0.0], [0.0, si_source]])
    left_cells, right_cells = 0, 0
    ni_waiting, si_waiting = 0.0, 0.0
    ni_crossed, si_crossed = 0.0, 0.0
    while True:
        flow = hop * (conc[:, :-1] - conc[:, 1:])      # positive to the right
        conc[:, 1:-1] += flow[:, :-1] - flow[:, 1:]
        ni_crossed += flow[0, left_cells]
        si_crossed -= flow[1, left_cells]
        ni_waiting += flow[0, -1]
        si_waiting -= flow[1, 0]
        if ni_waiting >= a:                            # new cell at silicon end
            ni_waiting -= a
            right_cells += 1
            conc = np.column_stack(
                [conc[:, :-1], [0.0, si_source], conc[:, -1]])
        if si_waiting >= b:                            # new cell at metal end
            si_waiting -= b
            left_cells += 1
            conc = np.column_stack(
                [conc[:, 0], [ni_source, 0.0], conc[:, 1:]])
        left = left_cells + si_waiting / b
        total = left + right_cells + ni_waiting / a
        if late_ratio is not None and total >= final_cells / 2:
            si_source = ni_source / late_ratio
            conc[1, -1] = si_source
            late_ratio = None
        if total >= final_cells:
            return left / total, ni_crossed / si_crossed


# ---- growth simulations against the marker formula ----
print("Growth simulation (dimensionless)")
for name, a, b, ratio in [("Ni2Si", 2, 1, 18.0), ("Ni2Si", 2, 1, 2.0),
                          ("NiSi", 1, 1, 4.0)]:
    f_sim, counted = grow_layer(a, b, ratio)
    f_formula = metal_fraction(ratio, a, b)
    print(f"{name}, imposed flux ratio {ratio:.0f}: metal-side fraction "
          f"{f_sim:.4f} (formula {f_formula:.4f})")
    print(f"   counted crossing ratio {counted:.3f}, "
          f"inferred from marker {flux_ratio(f_sim, a, b):.3f}")
    # a few percent: diffusion lags the moving boundaries (source content 0.02)
    assert abs(f_sim / f_formula - 1) < 0.03
    # about one percent: mobile atoms stored in the layer
    assert abs(flux_ratio(f_sim, a, b) / counted - 1) < 0.015

# ---- a changing flux ratio that leaves the marker at the same place ----
f_marker = 0.10
early_ratio = 10.0
f_early = metal_fraction(early_ratio)
f_late = 2 * f_marker - f_early
late_ratio = flux_ratio(f_late)
f_two, counted_two = grow_layer(2, 1, early_ratio, late_ratio)
print(f"Two-stage growth: flux ratio {early_ratio:.0f} in first half of "
      f"thickness, {late_ratio:.1f} in second")
print(f"   metal-side fractions of the halves: {f_early:.4f} and {f_late:.4f}")
print(f"   simulated final fraction {f_two:.4f}, "
      f"counted crossing ratio {counted_two:.3f}")
assert abs(f_two / f_marker - 1) < 0.03
assert abs(flux_ratio(f_two) / counted_two - 1) < 0.015

# ---- worked example; volumes are rough typical values ----
thickness = 200.0                          # nm of Ni2Si
vol_ni2si, vol_nisi = 0.033, 0.024         # nm^3 per formula unit
vol_ni, vol_si = 0.011, 0.020              # nm^3 per atom
metal_side = f_marker * thickness
silicon_side = thickness - metal_side
si_crossed = metal_side / vol_ni2si        # atoms per nm^2
ni_crossed = 2 * silicon_side / vol_ni2si
ratio = ni_crossed / si_crossed
assert abs(ratio - 18) < 1e-9
per_cm2 = 1e14                             # nm^-2 to cm^-2

print("Worked example")
print(f"Ni2Si thickness: {thickness:.0f} nm")
print(f"Metal side / silicon side of marker: "
      f"{metal_side:.0f} nm / {silicon_side:.0f} nm")
print(f"Volume per Ni2Si unit, NiSi unit: {vol_ni2si:.3f}, {vol_nisi:.3f} nm^3")
print(f"Volume per Ni atom, Si atom: {vol_ni:.3f}, {vol_si:.3f} nm^3")
print(f"Formula units per area: {thickness / vol_ni2si:.0f} nm^-2")
print(f"Nickel consumed: {2 * thickness / vol_ni2si * vol_ni:.1f} nm")
print(f"Silicon consumed: {thickness / vol_ni2si * vol_si:.1f} nm")
print(f"Si atoms crossing marker: {si_crossed:.0f} nm^-2 "
      f"= {si_crossed * per_cm2:.2e} cm^-2")
print(f"Ni atoms crossing marker: {ni_crossed:.0f} nm^-2 "
      f"= {ni_crossed * per_cm2:.2e} cm^-2")
print(f"Ni-to-Si flux ratio: {ratio:.2f}")
print(f"Thickness ratio without stoichiometry: {silicon_side / metal_side:.2f}")
print(f"Ratio if the two sides are exchanged: {flux_ratio(1 - f_marker):.3f}")

# ---- sensitivity and neglected effects ----
step = 1e-5
slope = (flux_ratio(f_marker + step) - flux_ratio(f_marker - step)) / (2 * step)
relative_slope = -1 / (f_marker * (1 - f_marker))
assert abs(slope / ratio / relative_slope - 1) < 1e-6
position_error = 5.0                       # nm
df = position_error / thickness
ratio_low, ratio_high = flux_ratio(f_marker + df), flux_ratio(f_marker - df)

void_fraction = 0.05                       # in the metal-side part only
ratio_voids = ni_crossed / (si_crossed * (1 - void_fraction))

sublayer = 10.0                            # nm of NiSi at the silicon side
ni_with_sublayer = (2 * (silicon_side - sublayer) / vol_ni2si
                    + sublayer / vol_nisi)
ratio_sublayer = ni_with_sublayer / si_crossed

wafer_cm = 0.05                            # 500 um
dissolved_limit = 0.01 * ni_crossed * per_cm2 / wafer_cm

print("Sensitivity and neglected effects")
print(f"Relative slope (dR/R)/df: {relative_slope:.2f}")
print(f"Marker position error: {position_error:.0f} nm, "
      f"linear relative error of ratio {abs(relative_slope) * df * 100:.1f} %")
print(f"Ratio range for that error: {ratio_low:.2f} to {ratio_high:.2f}")
print(f"Ratio with {void_fraction * 100:.0f} % voids on metal side: "
      f"{ratio_voids:.2f}")
print(f"Crossing ratio with {sublayer:.0f} nm NiSi at silicon side: "
      f"{ratio_sublayer:.2f}")
print(f"Wafer thickness: {wafer_cm * 1e4:.0f} um")
print(f"Dissolved Ni in wafer for a 1 % change: {dissolved_limit:.2e} cm^-3")

print("done: every assertion held")
```

It prints:

```
Growth simulation (dimensionless)
Ni2Si, imposed flux ratio 18: metal-side fraction 0.1004 (formula 0.1000)
   counted crossing ratio 18.000, inferred from marker 17.924
Ni2Si, imposed flux ratio 2: metal-side fraction 0.5000 (formula 0.5000)
   counted crossing ratio 2.000, inferred from marker 2.000
NiSi, imposed flux ratio 4: metal-side fraction 0.2011 (formula 0.2000)
   counted crossing ratio 4.000, inferred from marker 3.972
Two-stage growth: flux ratio 10 in first half of thickness, 58.0 in second
   metal-side fractions of the halves: 0.1667 and 0.0333
   simulated final fraction 0.1005, counted crossing ratio 17.981
Worked example
Ni2Si thickness: 200 nm
Metal side / silicon side of marker: 20 nm / 180 nm
Volume per Ni2Si unit, NiSi unit: 0.033, 0.024 nm^3
Volume per Ni atom, Si atom: 0.011, 0.020 nm^3
Formula units per area: 6061 nm^-2
Nickel consumed: 133.3 nm
Silicon consumed: 121.2 nm
Si atoms crossing marker: 606 nm^-2 = 6.06e+16 cm^-2
Ni atoms crossing marker: 10909 nm^-2 = 1.09e+18 cm^-2
Ni-to-Si flux ratio: 18.00
Thickness ratio without stoichiometry: 9.00
Ratio if the two sides are exchanged: 0.222
Sensitivity and neglected effects
Relative slope (dR/R)/df: -11.11
Marker position error: 5 nm, linear relative error of ratio 27.8 %
Ratio range for that error: 14.00 to 24.67
Ratio with 5 % voids on metal side: 18.95
Crossing ratio with 10 nm NiSi at silicon side: 17.69
Wafer thickness: 500 um
Dissolved Ni in wafer for a 1 % change: 2.18e+17 cm^-3
done: every assertion held
```
